# Thermionic emission across a heterojunction with unequal effective masses

Two semiconductors meet at the plane $z=0$. Side 1, the emitter, has a parabolic isotropic conduction band of mass $m_1$ with its edge at energy zero. Side 2, the barrier side, has mass $m_2$ and its edge at $\Delta\ge 0$. The bands are flat on both sides. The algebra uses atomic units, $\hbar=m_e=e=1$, and the thermal energy $k_BT$ is written $\theta$. The wavevector parallel to the interface is $\mathbf q$, with magnitude $q$, and $k_{z1}$, $k_{z2}$ are the normal components on the two sides. $J$ denotes the magnitude of the charge current density carried by electrons that start on one side and reach the other.

Three assumptions define the ideal emission current. Each side supplies electrons from its own equilibrium distribution. The interface is uniform in its plane and the crossing is elastic, so $\mathbf q$ and the total energy $E$ are conserved. Every state that can propagate on both sides is transmitted with probability one. The last assumption is classical, and its error is computed below.

The electrons incident from side 1, with two spin states, carry

$$J=2\int\frac{d^2q}{(2\pi)^2}\int_{k_{z1}>0}\frac{dk_{z1}}{2\pi}\,v_{z1}\,f(E)\,\mathcal T,\qquad E=\frac{k_{z1}^2+q^2}{2m_1},$$

where $v_{z1}=k_{z1}/m_1$, $f$ is the occupation and $\mathcal T$ the transmission probability. At fixed $\mathbf q$ the energy changes by $dE=k_{z1}dk_{z1}/m_1=v_{z1}dk_{z1}$. The velocity therefore cancels the one-dimensional density of states:

$$J=\frac1\pi\int dE\,f(E)\int\frac{d^2q}{(2\pi)^2}\,\mathcal T(E,q).$$

With $\mathcal T$ equal to one or zero, the inner integral counts the open modes per unit area and spin. Conservation of $E$ and $\mathbf q$ fixes the normal wavevectors:

$$k_{z1}^2=2m_1E-q^2,\qquad k_{z2}^2=2m_2(E-\Delta)-q^2 .$$

Both must be positive. In the plane of $\mathbf q$ each condition describes a disc centred on the origin, and the smaller disc lies inside the larger. The open modes thus satisfy $q^2<2g(E)$, with

$$g(E)=\min\left[m_1E,\;m_2(E-\Delta)\right],\qquad E\ge\Delta .$$

The area of this disc is $2\pi g$, and division by $(2\pi)^2$ gives $N(E)=g(E)/(2\pi)$ modes. Hence

$$J=\frac1\pi\int_\Delta^\infty N(E)f(E)\,dE=\frac{1}{2\pi^2}\int_\Delta^\infty g(E)f(E)\,dE .$$

The emitter has Fermi level $\mu$, measured from its band edge. The current involves only energies above $\Delta$, so if $\Delta-\mu\gg\theta$ the occupation may be replaced by $f=e^{-(E-\mu)/\theta}$. This requires few electrons at the top of the barrier; it does not require a nondegenerate emitter.

Take first $m_2\le m_1$. For every $E\ge\Delta$,

$$m_2(E-\Delta)\le m_1(E-\Delta)\le m_1E,$$

so the disc of side 2 is the smaller one at all energies that matter. With $u=E-\Delta$,

$$J=\frac{m_2}{2\pi^2}e^{-(\Delta-\mu)/\theta}\int_0^\infty u\,e^{-u/\theta}du
=\frac{m_2\theta^2}{2\pi^2}\,e^{-(\Delta-\mu)/\theta},$$

because the integral equals $\theta^2$. The lighter mass, lying on the barrier side, sets the Richardson constant, and within the stated assumptions it does so for any $\Delta$ and $T$. The emitter mass has no influence at fixed $\mu$. In ordinary units the coefficient of $T^2$ is

$$A^*=\frac{e\,m_2k_B^2}{2\pi^2\hbar^3},$$

where $m_2$ is now the mass in kilograms. For the free-electron mass this is 120.17 A/cm²K².

The same result can be read from the motion of a single electron. On crossing, its parallel kinetic energy changes from $q^2/2m_1$ to $q^2/2m_2$. If the second mass is lighter this energy grows, and the increase is taken from the normal motion. The normal energy in the emitter, $\varepsilon_1=k_{z1}^2/2m_1$, must therefore satisfy

$$\varepsilon_1>\Delta+\frac{q^2}{2}\left(\frac1{m_2}-\frac1{m_1}\right).$$

Integrating the Boltzmann factor over $\varepsilon_1$ above this threshold gives $\theta$ times its value there. The remaining factor in $q$ is

$$\exp\left[-\frac{q^2}{2m_1\theta}-\frac{q^2}{2\theta}\left(\frac1{m_2}-\frac1{m_1}\right)\right]=\exp\left(-\frac{q^2}{2m_2\theta}\right).$$

The emitter mass has cancelled. Since $\int d^2q\,e^{-q^2/2m_2\theta}=2\pi m_2\theta$, the prefactor $2/(2\pi)^3$ from the two spins and the three wavevector components gives $m_2\theta^2/(2\pi^2)$ again.

If the threshold were taken as $\varepsilon_1>\Delta$ for every $q$, the $q$ integral would keep the weight $e^{-q^2/2m_1\theta}$ and yield $m_1$ in place of $m_2$. That rule fails at equilibrium. An electron coming down from side 2 with $m_2<m_1$ always finds an open state on side 1, so the return flux contains $m_2$. With a common Fermi level, the two fluxes would then differ by the factor $m_1/m_2$, and a current would flow without a driving force. With $\mathbf q$ conserved, the open modes are the same pairs of states in either direction. Thus $N(E)$ is common to both fluxes and they balance.

When the sides have Fermi levels $\mu_1$ and $\mu_2$ on the same energy scale, both well below $\Delta$, the net current for $m_2\le m_1$ is

$$J_{\rm net}=\frac{m_2\theta^2}{2\pi^2}e^{-\Delta/\theta}\left(e^{\mu_1/\theta}-e^{\mu_2/\theta}\right).$$

This form still assumes an equilibrium supply from each side, which a thin base carrying a large current does not provide.

Now let the barrier side be the heavier, $m_2>m_1$. Near the barrier edge the disc of side 2 is still the smaller, because it starts from zero area at $E=\Delta$ while that of side 1 already has a finite area if $\Delta>0$. It grows faster, however, and the two are equal when $m_2(E^*-\Delta)=m_1E^*$, or

$$E^*=\frac{m_2\Delta}{m_2-m_1},\qquad E^*-\Delta=\frac{m_1\Delta}{m_2-m_1}.$$

The function $g$ has slope $m_2$ between $\Delta$ and $E^*$ and slope $m_1$ above $E^*$. It is continuous and vanishes at $\Delta$, so integration by parts leaves no boundary term:

$$\int_\Delta^\infty g\,e^{-E/\theta}dE=\theta\int_\Delta^\infty g'(E)\,e^{-E/\theta}dE
=\theta^2\left[m_2\left(e^{-\Delta/\theta}-e^{-E^*/\theta}\right)+m_1e^{-E^*/\theta}\right].$$

Taking out $e^{-\Delta/\theta}$ gives

$$J=\frac{M\theta^2}{2\pi^2}e^{-(\Delta-\mu)/\theta},\qquad
M=m_2-(m_2-m_1)\exp\left[-\frac{m_1\Delta}{(m_2-m_1)\theta}\right].$$

For a high barrier, $m_1\Delta\gg(m_2-m_1)\theta$, the exponential is negligible and $M$ tends to $m_2$, the heavier mass. For a low barrier, expansion of the exponential gives $M\simeq m_1+m_1\Delta/\theta$, which tends to the lighter mass as $\Delta\to0$. If $m_2$ approaches $m_1$ from above, the second term vanishes and the equal-mass result follows. It would therefore be wrong to conclude that the lighter mass governs emission wherever it lies. It does so when it belongs to the barrier side, or when a heavier barrier side has a vanishing offset. Between the limits $M$ depends on temperature, and the prefactor is no longer a constant times $T^2$.

Exchanging the masses of the example below shows the size of this effect. With $m_1=0.045$, $m_2=0.080$ and $T=300$ K, $M$ is 0.0450 at zero offset, 0.0587 at 0.01 eV, 0.0771 at 0.05 eV and 0.0800 at 0.15 eV. In the last case the discs become equal only at $E^*=0.343$ eV, which is 0.193 eV above the barrier edge, or about 7.5 thermal energies. Few electrons reach the region where the emitter disc limits the current.

These formulas were compared with a direct sum of velocity times occupation over incident wavevectors, admitting a state only if both normal wavevectors were real. The six cases had $(m_1,m_2)=(0.080,0.045)$ at offsets 0.15 and 0.01 eV, $(0.300,0.045)$ at 0.15 eV, and $(0.045,0.080)$ at 0.15, 0.01 and 0 eV. All agreed with the derived $M$ to within 0.2%. The change of emitter mass from 0.080 to 0.300 thus left $M$ at the barrier-side value, within that tolerance.

For $m_2\le m_1$ the current can also be written as a density times a velocity. Let $n_2$ be the density that side 2 would have in equilibrium with the emitter:

$$n_2=2\left(\frac{m_2\theta}{2\pi}\right)^{3/2}e^{-(\Delta-\mu)/\theta}.$$

Dividing $J$ by $n_2$ gives

$$v_R=\frac{m_2\theta^2/(2\pi^2)}{2(m_2\theta/2\pi)^{3/2}}=\sqrt{\frac{\theta}{2\pi m_2}},\qquad J=n_2v_R .$$

If the emitter itself is nondegenerate, its density is $n_1=2(m_1\theta/2\pi)^{3/2}e^{\mu/\theta}$. Eliminating $\mu$ yields

$$J=n_1\left(\frac{m_2}{m_1}\right)^{3/2}v_R\,e^{-\Delta/\theta}.$$

At fixed density the current therefore varies as $m_2m_1^{-3/2}$. The emitter mass returns through the Fermi level, not through the Richardson constant. A comparison of junctions must say which of $\mu$ and $n_1$ is held fixed.

A junction with the lighter mass on the barrier side is that between an n-type InP emitter and a GaAsSb base, whose conduction edge lies above that of InP. Rough typical parameters are $m_1=0.080$, $m_2=0.045$ and $\Delta=0.15$ eV. Let the emitter hold $10^{17}$ electrons per cm³ at 300 K, where $\theta=0.02585$ eV. The nondegenerate density relation puts the Fermi level at $-0.0449$ eV, so $\Delta-\mu=0.1949$ eV. The Richardson constant is $0.045\times120.17=5.408$ A/cm²K², and

$$J=5.408\times300^2\times e^{-0.1949/0.02585}\simeq 259\ \mathrm{A/cm^2},$$

or $1.095\times10^{-12}$ atomic units. Using the emitter mass in the prefactor would give 9.614 A/cm²K² and a current 1.78 times too large. The emission velocity is $v_R=1.27\times10^7$ cm/s. The direct sum gives $M=0.04501$ for the forward flux and $0.04500$ for the return flux.

The assumption of unit transmission fails first at an abrupt step. Let the incident wave have unit amplitude, the reflected wave amplitude $r$ and the transmitted wave amplitude $t$. Continuity of the envelope function $\psi$ and of $\psi'/m$, which conserves flux, requires

$$1+r=t,\qquad v_1(1-r)=v_2t,\qquad v_i=k_{zi}/m_i .$$

Adding $v_1$ times the first equation to the second gives $2v_1=(v_1+v_2)t$. The transmitted fraction of the flux is then

$$\mathcal T=\frac{v_2}{v_1}t^2=\frac{4v_1v_2}{(v_1+v_2)^2}.$$

Just above threshold $v_2\to0$ and $\mathcal T\simeq4v_2/v_1$, so the slowest emitted electrons are mostly reflected. To average over the emitted flux, let $x\theta$ be the normal kinetic energy on side 2 and $y\theta$ the parallel kinetic energy there. Then $E=\Delta+\theta(x+y)$, $d^2q\to2\pi m_2\theta\,dy$, and $dE=\theta\,dx$ at fixed $q$. For $m_2\le m_1$ the mean is

$$\langle\mathcal T\rangle=\int_0^\infty dx\int_0^\infty dy\,e^{-x-y}\,\mathcal T(x,y).$$

For the example it is 0.78. If mass and band edge instead vary linearly over 20 nm, it rises to 0.91, and over 200 nm to 0.97. Grading brings the ideal current closer, but slowly. These values describe a coherent wave; scattering within the grade is left out. It sends some electrons back to the emitter, and in a grade much wider than the mean free path this loss can outweigh the gain in transmission. At an abrupt junction the emission prefactor is about 22% below the ideal one, and it depends on $m_1$ through $v_1$, even at fixed $\mu$.

A base of finite width also lets electrons tunnel through states that are evanescent inside it. For a 25 nm base with InP at the emitter's band-edge energy behind it, this adds 1.3% of the ideal forward current. The share grows quickly as the base is thinned, to about 3% at 20 nm and 13% at 15 nm. It counts only the evanescent states; for the propagating ones the second interface adds a further reflection.

Fermi statistics matter mainly through the relation between density and $\mu$. To the next order in $s=e^{\mu/\theta}$ the density is proportional to $s(1-s/2^{3/2})$, while the nondegenerate estimate is $s_0=e^{-0.0449/0.02585}\simeq0.176$. Equal density requires $s\simeq s_0(1+s_0/2^{3/2})$, an increase of about 6%. The full Fermi integrals give a current factor of 1.064.

The barrier band is not strictly parabolic. With $u(1+\alpha u)=k^2/2m_2$, where $u$ is the energy above its edge and $k$ the total wavevector there, the limiting disc becomes $q^2<2m_2u(1+\alpha u)$. The emitter disc remains larger over the thermally populated range, so the integral changes to

$$\int_0^\infty u(1+\alpha u)e^{-u/\theta}du=\theta^2(1+2\alpha\theta).$$

Taking $\alpha$ as the inverse of a rough gap of 0.75 eV raises the current by 6.9% at fixed Fermi level. At fixed emitter density this gain does not survive for the example. The InP band is also nonparabolic, which raises its density of states by about $1+15\alpha_1\theta/4$ and lowers $\mu$. With $\alpha_1$ the inverse of a gap of 1.34 eV this costs about 7%, and the two corrections nearly cancel.

Scattering in the base has a larger effect. Let $F_+$ and $F_-$ be the electron fluxes towards and away from the collector, and $\lambda$ the mean free path for exchange between them:

$$\frac{dF_+}{dz}=\frac{dF_-}{dz}=-\frac{F_+-F_-}{\lambda}.$$

The difference $F=F_+-F_-$ is constant. If the collector at $z=W$ returns nothing, $F_-(W)=0$ and $F_+(W)=F$. Integrating back to the interface gives $F_+(0)=F(1+W/\lambda)$, where $F_+(0)$ is the injected flux. If each stream keeps a thermal half-distribution, the density is $n=(F_++F_-)/(2v_R)$. Its gradient is $-F/(\lambda v_R)$, and comparison with $F=-D\,dn/dz$ identifies $D=\lambda v_R$. Hence

$$\frac{F}{F_+(0)}=\frac1{1+v_RW/D}.$$

A rough base mobility of 1000 cm²/Vs gives $D=1000\times0.02585=25.85$ cm²/s and $\lambda=20.4$ nm. For $W=25$ nm the fraction is about 0.45 in this two-stream approximation, whose thermal half-distributions are not exact in so thin a base: with unit transmission at the interface, more than half of the injected electrons return to the emitter. This factor should not simply be multiplied by the step transmission of 0.78, because an abrupt step can also reflect a returning electron back into the base. Summing the repeated reflections incoherently, with one mean transmission for the step, gives $1/(1/0.78+1/0.45-1)\simeq0.40$ of the ideal flux instead of the product 0.35, so about half of the electrons that enter the base are then collected.

In real transistors with this junction the base is heavily p-doped and the emitter is usually not at flat band. Suppose the InP edge rises smoothly by $\phi$ towards the interface while the base edge stays flat. The interface then lies at a higher energy relative to the emitter Fermi level, and the ideal current gains the factor $e^{-\phi/\theta}$. A rise of only 0.06 eV costs a factor of ten. The offset matters in the same way: an error of 0.02 eV at fixed $\mu$ changes the current by a factor of 2.17, more than the mass correction. The chosen emitter density is low for a high-speed device, and 259 A/cm² is far below the $10^5$ A/cm² and more at which such devices can operate. In this model, reaching $10^5$ A/cm² at the same offset and flat band would require $\mu$ to rise by about 0.15 eV, which makes the emitter degenerate.

Temperature acts chiefly through the exponential. At fixed density and fixed band parameters $J\propto T^{1/2}e^{-\Delta/k_BT}$, since $v_R\propto T^{1/2}$. Raising the temperature from 300 to 400 K increases the ideal current to about 1280 A/cm², a factor of 4.9. The numerical output lists these values, with $k_BT$ written there as kT.

## Calculated quantities

```
emitter mass: 0.080 m_e
barrier-side mass: 0.045 m_e
band offset: 0.150 eV
temperature: 300 K
thermal energy kT: 0.02585 eV
emitter density: 1.0e+17 cm^-3
Fermi level from emitter edge: -0.0449 eV
offset minus Fermi level: 0.1949 eV
Richardson constant, free mass: 120.17 A/cm2K2
Richardson constant, junction: 5.408 A/cm2K2
Richardson constant, emitter mass: 9.614 A/cm2K2
emission velocity: 1.268e+07 cm/s
forward current: 258.9 A/cm2
forward current: 1.095e-12 atomic units
M from direct sum, forward: 0.04501 m_e
M from direct sum, return: 0.04500 m_e
mesh shift of M, 1250 to 2500: -5.7e-07 m_e
M from normal-energy rule: 0.080 m_e
normal-energy rule, forward/return: 1.78
exchanged masses (model): emitter 0.045, barrier 0.080 m_e
  offset 0.00 eV: M = 0.04500 m_e
  offset 0.01 eV: M = 0.05871 m_e
  offset 0.05 eV: M = 0.07709 m_e
  offset 0.15 eV: M = 0.07998 m_e
  equal-disc energy at offset 0.15 eV: 0.3429 eV
mean transmission, abrupt step: 0.779
mean transmission, 20 nm grade: 0.910
mean transmission, 200 nm grade: 0.974
layer shift, 400 to 800 layers: -1.2e-05
base width: 25 nm
tunnelling / ideal forward current: 0.0128
Fermi-statistics factor at fixed density: 1.0639
base gap for nonparabolicity: 0.75 eV
nonparabolic factor: 1.0689
base mobility: 1000 cm2/Vs
base diffusion constant: 25.85 cm2/s
base mean free path: 20.4 nm
net/forward current with base scattering: 0.449
offset error considered: 0.02 eV
current factor of that error: 2.17
forward current at 400 K: 1275.3 A/cm2
current ratio, 400 K to 300 K: 4.93
```
